# Maximum power of a barrier-discharge abatement cell

## The cell and its premises

**Student:** I want the largest power that a barrier discharge can put into the gas. Surely that depends on every detail of the discharge?

**Lecturer:** It depends on what we assume about the discharge, so let us fix that first. The cell has two electrodes with one dielectric barrier and one gas gap between them, in series. I make four premises.

1. The barrier is a lossless linear capacitor $C_d$. The gap without its conducting charges is a linear capacitor $C_g$. Both are constant, and the fields are uniform over the electrode area.
2. While the gap voltage $U_g$ satisfies $|U_g|<U_b$, the gas passes no charge. At $|U_g|=U_b$ it passes just enough charge, in the direction of $U_g$, to keep $|U_g|$ from exceeding $U_b$. The constant $U_b>0$ is the discharge voltage.
3. The source voltage $U(t)$ is continuous. In each period it rises monotonically from $-U_0$ to $+U_0$ and falls monotonically back, $f$ times per second. So $U_0$ is measured from zero to peak.
4. The barrier surface carries no charge before the source is switched on.

The power $P$ is the energy delivered to the gas per full period, multiplied by $f$.

**Student:** Which charge do you follow? There is charge on the electrode and charge on the barrier surface.

**Lecturer:** Let $Q$ be the charge on the electrode behind the barrier, and let $q$ be the net charge that the gas has conducted from the barrier surface to the other electrode. The barrier voltage is $U_d$, counted in the same direction as $U_g$. Then

$$U=U_d+U_g,\qquad Q=C_dU_d,\qquad Q=C_gU_g+q.$$

The first equation adds the voltages in series. The second defines the barrier capacitance. The third is the charge balance at the barrier surface: that surface holds $-Q$ facing the barrier and $+C_gU_g$ facing the gap. Their sum must equal $-q$, because $q$ has left it.

## What the gap voltage does

**Student:** Then why not say that the gap gets a fixed share of $U$ at all times?

**Lecturer:** Because $q$ changes during the discharge. The fixed share applies to changes of voltage while $q$ is constant. In that case $dQ=C_g\,dU_g=C_d\,dU_d$, so

$$dU=dU_g+dU_d=\left(1+\frac{C_g}{C_d}\right)dU_g .$$

Solving for the gap part gives

$$dU_g=\beta\,dU,\qquad \beta=\frac{C_d}{C_d+C_g}.$$

**Student:** And when the gas conducts?

**Lecturer:** Then $U_g$ is held at $\pm U_b$, so $dU_g=0$. The whole change of the source voltage falls on the barrier, and

$$dq=dQ=C_d\,dU .$$

**Student:** You still have to show that the discharge ignites, and that the gap is at $+U_b$ when the source reaches its peak. I don't see why the initial state couldn't spoil that.

**Lecturer:** Take first $U_b<\beta U_0$. Consider any full rise of the source from $-U_0$ to $+U_0$. By premise 2 the gap voltage starts somewhere between $-U_b$ and $+U_b$. Without conduction it would climb by $2\beta U_0$, which exceeds the whole available interval $2U_b$. So it must reach $+U_b$ before the peak.

Once there, it stays there for the rest of the rise: further increase of $U$ would push $U_g$ above $U_b$, and conduction prevents this. Hence $U_g=+U_b$ at $U=+U_0$, whatever the starting value was. The same argument with all signs reversed gives $U_g=-U_b$ at $U=-U_0$ after a full fall. From then on, every period repeats the same cycle.

**Student:** What if $U_b\ge\beta U_0$?

**Lecturer:** Then premise 4 matters. With $q=0$ the three circuit equations give $U_g=\beta U$. Its magnitude is at most $\beta U_0\le U_b$, so no charge has to be conducted. The barrier surface stays neutral and $P=0$.

**Student:** In the case that ignites, at which source voltage does the discharge start?

**Lecturer:** On the rise, the gap begins at $-U_b$ and must climb by $2U_b$ without conduction. The source must climb by $2U_b/\beta$ to do this, so ignition occurs at

$$U_1=-U_0+\frac{2U_b}{\beta}.$$

**Student:** That can be negative! How can the gas conduct in the positive direction while the source is still negative?

**Lecturer:** The gap sees $U_g=U-U_d$, and the previous half-period left charge on the barrier surface. At ignition the barrier voltage is $U_d=U_1-U_b$. If $U_1$ is negative, $U_d$ is more negative still, and the difference $U_1-U_d$ is $+U_b$. The stored charge supplies the missing voltage.

## Energy per period

**Student:** Now I would multiply the discharge voltage by the total charge $Q$ that flows. Is that wrong?

**Lecturer:** It would count charge that merely recharges $C_g$. Start with the work of the source over one period and separate it:

$$W=\oint U\,dQ=\oint U_d\,dQ+\oint U_g\,dQ .$$

For the first part use $U_d=Q/C_d$:

$$\oint U_d\,dQ=\frac{1}{C_d}\oint Q\,dQ=0,$$

because $Q$ returns to its initial value. For the second, use $dQ=C_g\,dU_g+dq$:

$$\oint U_g\,dQ=C_g\oint U_g\,dU_g+\oint U_g\,dq=\oint U_g\,dq,$$

because $U_g$ also returns to its initial value. So the work of the source over a period equals the energy given to the conducting gas,

$$W=\oint U_g\,dq .$$

**Student:** Then I need the conducted charge.

**Lecturer:** Yes. On the rise, conduction runs from $U_1$ to $U_0$ with $dq=C_d\,dU$. The charge conducted is

$$\Delta q=C_d(U_0-U_1)=2C_d\left(U_0-\frac{U_b}{\beta}\right)
=2\left[C_dU_0-(C_d+C_g)U_b\right].$$

It is positive because $U_b<\beta U_0$. The energy delivered during the rise is $U_b\,\Delta q$. During the fall both the gap voltage and the conducted charge change sign, so their product is the same. Therefore

$$W=2U_b\,\Delta q=4U_b\left[C_dU_0-(C_d+C_g)U_b\right].$$

Multiplication by $f$ gives the power:

$$P=4fC_dU_b\left[U_0-U_b\,\frac{C_d+C_g}{C_d}\right],\qquad 0<U_b<\beta U_0 .$$

**Student:** A factor of two is easy to lose there. Can you get the same energy without splitting the charge?

**Lecturer:** Integrate by parts over the closed cycle. Since $UQ$ returns to its initial value,

$$W=\oint U\,dQ=-\oint Q\,dU .$$

Insert $Q=C_d(U-U_g)$. The term $\oint U\,dU$ vanishes, which leaves

$$W=C_d\oint U_g\,dU .$$

On the rise, $U_g$ first goes linearly from $-U_b$ to $+U_b$ as a function of $U$. That part integrates to zero by symmetry. Then $U_g=U_b$ from $U_1$ to $U_0$, which contributes $U_b(U_0-U_1)$. On the fall, both $U_g$ and $dU$ have the opposite sign at the mirrored point, so the contribution is equal. Hence

$$W=2C_dU_b(U_0-U_1)=4C_dU_b\left(U_0-\frac{U_b}{\beta}\right),$$

in agreement with the first calculation.

**Student:** You never used a sine wave.

**Lecturer:** The integrals run over $U$, not over time. Under premise 3, the waveform between its two extremes drops out. The frequency enters as the number of cycles per second.

## The maximum

**Student:** If the energy per conducted charge is $U_b$, why not make $U_b$ as high as possible?

**Lecturer:** Because $\Delta q$ falls linearly as $U_b$ rises, and reaches zero at $U_b=\beta U_0$. At the other end, $U_b\to0$, charge flows but each unit of it delivers vanishing energy. The power tends to zero at both ends and is positive in between.

Hold $f$, $C_d$, $C_g$ and $U_0$ fixed. To find the peak, write the power as

$$P=4f\left[C_dU_0U_b-(C_d+C_g)U_b^2\right]$$

and complete the square. With

$$U_{\mathrm{opt}}=\frac{C_dU_0}{2(C_d+C_g)}=\frac{\beta U_0}{2},$$

we have $C_dU_0=2(C_d+C_g)U_{\mathrm{opt}}$, and therefore

$$P=4f(C_d+C_g)\left[2U_{\mathrm{opt}}U_b-U_b^2\right]
=4f(C_d+C_g)\left[U_{\mathrm{opt}}^2-(U_b-U_{\mathrm{opt}})^2\right].$$

The subtracted square is never negative, and it vanishes at $U_b=U_{\mathrm{opt}}$. This point lies inside the interval $0<U_b<\beta U_0$. So

$$P_{\max}=4f(C_d+C_g)U_{\mathrm{opt}}^2=\frac{fC_d^2U_0^2}{C_d+C_g}.$$

For $U_b\ge\beta U_0$ the power is zero, so this is the largest value over all positive $U_b$.

**Student:** Is there something I can recognise in the cycle at that point?

**Lecturer:** Put $U_b=\beta U_0/2$ into the ignition voltage:

$$U_1=-U_0+\frac{2}{\beta}\,\frac{\beta U_0}{2}=0 .$$

At maximum power the discharge ignites as the source voltage crosses zero. The charge conducted per half-period is then $\Delta q=C_d(U_0-0)=C_dU_0$. As a check, $2fU_{\mathrm{opt}}C_dU_0$ gives $fC_d^2U_0^2/(C_d+C_g)$ again.

**Student:** And if my discharge voltage misses the optimum?

**Lecturer:** Divide the completed square by $P_{\max}$:

$$\frac{P}{P_{\max}}=1-\left(1-\frac{U_b}{U_{\mathrm{opt}}}\right)^2,\qquad 0<U_b<2U_{\mathrm{opt}} .$$

The loss is quadratic in the relative deviation from the optimum.

## What is held fixed

**Student:** Here is my real objection. Suppose I change $U_b$ by widening the gap. Then $C_g$ changes as well, and your maximum was taken at fixed $C_g$.

**Lecturer:** That is a different maximisation, and it has a different answer. Take a plane gap of area $A$ and width $d$, and add the premise that $U_b=E_bd$ with a constant field $E_b$. With vacuum permittivity in the gap, $C_g=\varepsilon_0A/d$. The product

$$K=C_gU_b=\varepsilon_0AE_b$$

does not depend on $d$. The power becomes

$$P=4fU_b\left[C_dU_0-K-C_dU_b\right].$$

For $K<C_dU_0$ this is a downward parabola in $U_b$ with zeros at $0$ and $U_0-K/C_d$. Its peak lies midway:

$$U_b=\frac12\left(U_0-\frac{K}{C_d}\right),\qquad
P=fC_d\left(U_0-\frac{K}{C_d}\right)^2 .$$

**Student:** Is that discharge voltage above or below $U_{\mathrm{opt}}$?

**Lecturer:** Replace $K$ by $C_gU_b$, with $C_g$ taken at the best gap width, and solve for $U_b$:

$$U_b=\frac{C_dU_0}{2C_d+C_g}.$$

The fixed-capacitance optimum for the same $C_g$ has the larger denominator $2C_d+2C_g$. So the optimum over gap width lies at a higher discharge voltage. The formula for $P_{\max}$ above answers the question in which $U_b$ varies and the geometry stays put.

**Student:** Then could I raise the source voltage instead?

**Lecturer:** At fixed $U_b$ in the igniting range, $\partial P/\partial U_0=4fC_dU_b>0$. Within the model the power increases linearly with $U_0$ and has no peak in that variable. That is why $U_0$ must be specified before one speaks of a maximum over $U_b$.

## A quartz-barrier cell for CF₄ in nitrogen

**Student:** Let me try numbers. I have a plane cell with one quartz barrier, and CF₄ diluted in nitrogen flows through the gap.

**Lecturer:** We treat it as a model cell. Its conditions are:

| Quantity | Value |
|---|---|
| Electrode area $A$ | 100 cm² |
| Barrier thickness $t$ | 2 mm |
| Gap width $d$ | 1 mm |
| Frequency $f$ | 10 kHz |
| Peak voltage $U_0$ | 10 kV |
| CF₄ feed $\dot n$ | 10⁻⁵ mol/s |

For the barrier we assume a relative permittivity $\varepsilon_r=$ 4, and for the gas mixture a discharge voltage $U_b=$ 3 kV. The gap is assigned the vacuum permittivity. The results belong to this model.

**Student:** Uniform fields give the plane-capacitor formulas:

$$C_d=\frac{\varepsilon_r\varepsilon_0A}{t},\qquad C_g=\frac{\varepsilon_0A}{d}.$$

I get $C_d=$ 177 pF and $C_g=$ 88.5 pF, so $\beta=$ 0.667.

**Lecturer:** Check ignition before using the power formula.

**Student:** The limit is $\beta U_0=$ 6.67 kV. The assumed $U_b$ is below it, so the discharge ignites in each half-period. On the rise it does so at $U_1=$ −1 kV, before the source crosses zero.

**Lecturer:** And the optimum?

**Student:** $U_{\mathrm{opt}}=\beta U_0/2=$ 3.33 kV, and

$$P_{\max}=\frac{fC_d^2U_0^2}{C_d+C_g}$$

gives 118 W. At the assumed discharge voltage the power is $P=$ 117 W, which is 99 percent of the maximum.

**Lecturer:** Now relate the maximum to the feed. Dividing by the number of CF₄ molecules entering per second gives

$$\frac{P_{\max}}{\dot nN_A}=\text{energy delivered to the gas per CF₄ molecule fed}.$$

**Student:** That is 122 eV per molecule fed. So all of that energy goes into the CF₄?

**Lecturer:** The derivation doesn't say so. It gives the energy delivered to the whole mixture, nitrogen included, divided by the CF₄ feed. With this geometry, source and feed, no choice of $U_b$ in the model raises that figure, because $P_{\max}$ bounds the power.